**Topping depolarization on a square lattice: lattice sum, moment per site and corrections**

Identical normal dipoles on a square lattice have the self-consistent moment p = p0/(1 + αS/a³), where p0 is the moment of a lone ligand, α its normal polarizability volume, a the spacing and S = 4ζ(3/2)β(3/2) ≈ 9.0336. The program asserts that this closed form agrees with a direct lattice sum plus its tail, and that the number of sites at each squared distance n up to 200 is four times the excess of divisors of n of the form 4k + 1 over those of the form 4k + 3, as the product ζβ implies. It asserts the moment against coupled equations on finite patches, extrapolated in patch size, and against an energy minimization with two free sublattices. Further assertions cover the checkerboard and in-plane sums, the potential step of the layer, the spacing of the largest step, and the image and finite-length formulas. For a model thiolate exchange on a lead sulfide facet, the output shows a work-function change of 1.23 eV, against 1.57 eV without depolarization. It also sizes core polarization, ligand length, facet size, incomplete exchange, tilt and lateral motion one at a time. Leaving 10 % of the old ligands in place lowers the mean moment by about 15 %. The core correction, a rise of 7.5 %, holds only for a core permittivity of 17, the electronic value, and point dipoles 0.20 nm above the core surface. It depends strongly on geometry and reaches about 23 % at 0.16 nm, so the effects have no fixed ranking.

## Program and output

```python
"""
Result under test: identical normal dipoles on a square lattice obey
    p = p0 / (1 + alpha*S/a^3),   S = 4*zeta(3/2)*beta(3/2), about 9.03
p0: moment of a lone ligand, alpha: normal polarizability volume,
a: lattice spacing, p: self-consistent moment per site (outward positive).
Lattice sums are in units of a; the example uses nm, debye, V and eV.
The core is absent from the basic model and enters only as a correction.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar

# ---------- lattice sum: closed form against explicit summation ----------
s = mp.mpf(3) / 2
zeta_value = float(mp.zeta(s))
beta_value = float((mp.zeta(s, mp.mpf(1)/4) - mp.zeta(s, mp.mpf(3)/4)) / 4**s)
S = 4 * zeta_value * beta_value

half = 1000
idx = np.arange(-half, half + 1)
r2 = (idx[:, None]**2 + idx[None, :]**2).astype(float)
r2_no_origin = r2.copy()
r2_no_origin[half, half] = np.inf
inv_r3 = r2_no_origin**-1.5
tail = 4 * np.sqrt(2) / (half + 0.5)
S_raw = inv_r3.sum()
S_direct = S_raw + tail
assert abs(S_direct - S) < 1e-7

# number of sites at squared distance n against the divisor rule
for n in range(1, 201):
    sites = sum(1 for i in range(-15, 16) for j in range(-15, 16)
                if i*i + j*j == n)
    divisors = [d for d in range(1, n + 1) if n % d == 0]
    excess = sum((d % 4 == 1) - (d % 4 == 3) for d in divisors)
    assert sites == 4 * excess

# ---------- field of one dipole from two opposite charges ----------
gap, distance = 1e-3, 1.7
charge = 1 / gap
field = sum(q * (0 - z) / (distance**2 + z**2)**1.5
            for q, z in ((charge, gap/2), (-charge, -gap/2)))
assert abs(field * distance**3 + 1) < 1e-6

# ---------- modulated and in-plane sums ----------
sign = 1 - 2 * (np.abs(idx) % 2)
S_checker_direct = float(sign @ inv_r3 @ sign)
S_checker = -(1 - 2**-0.5) * S
assert abs(S_checker_direct - S_checker) < 1e-6
wave = np.cos(np.outer(np.linspace(0, np.pi, 13), idx))
S_of_q = wave @ inv_r3 @ wave.T
assert np.unravel_index(np.argmin(S_of_q), S_of_q.shape) == (12, 12)
x2 = (idx[:, None]**2).astype(float)
in_plane = ((3*x2 - r2) * r2_no_origin**-2.5).sum() + tail / 2
assert abs(in_plane - S / 2) < 1e-6

# ---------- example inputs (rough model values) ----------
a = 0.60
p0_old, alpha_old = 0.5, 0.006
p0_new, alpha_new = -1.0, 0.007
debye_to_enm = 1e-21 / const.c / const.e / 1e-9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm per charge e


def moment(p0, alpha, lattice_sum=S):
    return p0 / (1 + alpha * lattice_sum / a**3)


p_old, p_new = moment(p0_old, alpha_old), moment(p0_new, alpha_new)


# ---------- coupled equations on finite patches ----------
def coupling(n):
    g = np.arange(n)
    x, y = [v.ravel().astype(float) for v in np.meshgrid(g, g)]
    d2 = (x[:, None] - x)**2 + (y[:, None] - y)**2
    np.fill_diagonal(d2, np.inf)
    return d2**-1.5


def solve_patch(matrix, p0, alpha):
    size = len(matrix)
    alpha = np.broadcast_to(alpha, (size,))
    p0 = np.broadcast_to(p0, (size,))
    return np.linalg.solve(np.eye(size) + alpha[:, None]*matrix/a**3, p0)


centre = {}
for n in (25, 51):
    matrix = coupling(n)
    centre[n] = solve_patch(matrix, p0_new, alpha_new)[n*n // 2]
    if n == 25:
        lowest = np.linalg.eigvalsh(matrix)[0]
# missing far neighbours leave an error proportional to 1/n: remove it
centre_limit = (51*centre[51] - 25*centre[25]) / 26
assert abs(centre_limit / p_new - 1) < 5e-4
# an open patch cannot go below the infinite-lattice minimum
assert S_checker - 1e-9 < lowest < S_checker + 0.08

# ---------- energy minimum with two free sublattices ----------
same = (S_direct + S_checker_direct) / 2
cross = (S_direct - S_checker_direct) / 2
alpha_red = alpha_new / a**3


def energy(v):
    u, w = v
    return (((u - 1)**2 + (w - 1)**2) / (4*alpha_red)
            + same*(u*u + w*w)/4 + cross*u*w/2)


best = minimize(energy, [0.2, 1.5], tol=1e-10)
assert np.allclose(best.x, p_new / p0_new, atol=1e-5)
assert abs(best.fun - S * (p_new/p0_new) / 2) < 1e-7

# ---------- potential step from an explicit sum over the layer ----------
z = 2.0
step_sum = 2 * (z / (r2 + z*z)**1.5).sum()
# the finite patch misses a fraction of order z/half
assert abs(step_sum / (4*np.pi) - 1) < 3e-3


def work_shift(p):
    return -4 * np.pi * coulomb * p * debye_to_enm / a**2


# ---------- spacing of the largest step ----------
peak = minimize_scalar(lambda b: -b / (b**3 + alpha_new*S_direct),
                       bounds=(0.1, 1.0), method="bounded",
                       options={"xatol": 1e-9})
a_peak = (alpha_new * S / 2)**(1/3)
assert abs(peak.x - a_peak) < 1e-5

# ---------- neglected effects, new ligand ----------
def change(p):
    return 100 * (p / p_new - 1)


# core as a dielectric half space; image charge from matching conditions
eps_core, height = 17.0, 0.20
image, inside = np.linalg.solve([[1, -1], [-1, -eps_core]], [-1, -1])
image_strength = -image
h = 2 * height / a
image_sum = ((2*h*h - r2) / (r2 + h*h)**2.5).sum() - tail
G = 2*np.pi*np.sqrt(r2[half-8:half+9, half-8:half+9])
assert abs(image_sum - 2*np.pi*(G*np.exp(-G*h)).sum()) < 1e-5
p_core = moment(p0_new, alpha_new, S - image_strength*image_sum)

# dipole of finite length: field averaged along the receiving ligand
length = 0.30
ell = length / a


def mean_factor(r):
    return 2 / ell**2 * (1/r - 1/np.sqrt(r*r + ell*ell))


def field_at(zz, r=1.0):
    up, down = zz - ell/2, zz + ell/2
    return (up/(r*r + up*up)**1.5 - down/(r*r + down*down)**1.5) / ell


mean_field = quad(field_at, -ell/2, ell/2)[0] / ell
assert abs(mean_field + mean_factor(1.0)) < 1e-9
near = r2_no_origin[half-100:half+101, half-100:half+101].ravel()
near = np.sqrt(near[np.isfinite(near)])
S_long = S + (mean_factor(near) - near**-3).sum()
p_long = moment(p0_new, alpha_new, S_long)

# small facet
facet_n = 6
p_facet = solve_patch(coupling(facet_n), p0_new, alpha_new).mean()

# incomplete exchange: a tenth of the old ligands stay, at random sites
rng = np.random.default_rng(4)
mix_n, left_fraction = 20, 0.10
matrix = coupling(mix_n)
pure = solve_patch(matrix, p0_new, alpha_new).mean()
mixed = []
for _ in range(20):
    old = np.zeros(mix_n**2, bool)
    old[rng.choice(mix_n**2, int(left_fraction*mix_n**2), False)] = True
    mixed.append(solve_patch(matrix, np.where(old, p0_old, p0_new),
                             np.where(old, alpha_old, alpha_new)).mean())
mix_change = 100 * (np.mean(mixed) / pure - 1)

# tilt with random azimuth, isotropic polarizability
tilt = 30.0
p_tilt = moment(p0_new*np.cos(np.radians(tilt)), alpha_new)

# thermal lateral motion: independent Gaussian displacements
rms = 0.03
nodes, weights = np.polynomial.hermite.hermgauss(9)
shift = np.sqrt(2) * (np.sqrt(2)*rms/a) * nodes
weights = weights / np.sqrt(np.pi)
k = np.arange(-30, 31)
X, Y = [v.ravel().astype(float) for v in np.meshgrid(k, k)]
keep = X**2 + Y**2 > 0
X, Y = X[keep], Y[keep]
average = sum(wx*wy*((X + dx)**2 + (Y + dy)**2)**-1.5
              for dx, wx in zip(shift, weights)
              for dy, wy in zip(shift, weights))
S_warm = S + (average - (X**2 + Y**2)**-1.5).sum()
p_warm = moment(p0_new, alpha_new, S_warm)

# stability without the core; the in-plane test takes alpha as isotropic
assert alpha_new/a**3 < -1/S_checker
assert alpha_new/a**3 < 1/(2*S)

local_field = -coulomb * p_new*debye_to_enm * S / a**3
repulsion = coulomb * p0_new*p_new*debye_to_enm**2 * S / (2*a**3)
thermal = const.k * 300 / const.e

print(f"zeta(3/2) = {zeta_value:.6f}")
print(f"beta(3/2) = {beta_value:.6f}")
print(f"S, closed form = {S:.6f}")
print(f"S, square of half side {half}, no tail = {S_raw:.6f}")
print(f"tail of that sum = {tail:.6f}")
print(f"S, direct with tail = {S_direct:.6f}")
print(f"four nearest neighbours, share of S = {400/S:.1f} %")
print(f"checkerboard sum = {S_checker:.6f}")
print(f"lowest eigenvalue, 25 x 25 patch = {lowest:.4f}")
print(f"normal stability limit alpha/a^3 = {-1/S_checker:.4f}")
print(f"x at normal stability limit = {-S/S_checker:.4f}")
print(f"sufficient in-plane limit alpha/a^3 = {1/(2*S):.4f}")
print(f"uniform in-plane sum = {in_plane:.6f}")
print(f"spacing a = {a:.2f} nm")
print(f"ligand density = {1/a**2:.3f} per nm^2")
print(f"1 debye = {debye_to_enm:.6f} e nm")
print(f"e/(4 pi eps0) = {coulomb:.6f} V nm")
for name, p0, al, p in (("old", p0_old, alpha_old, p_old),
                        ("new", p0_new, alpha_new, p_new)):
    print(f"{name}: p0 = {p0:.2f} D, alpha = {al:.3f} nm^3")
    print(f"{name}: alpha/a^3 = {al/a**3:.5f}, x = {al*S/a**3:.4f}")
    print(f"{name}: p = {p:.4f} D, p/p0 = {p/p0:.4f}")
    print(f"{name}: work-function shift = {work_shift(p):.4f} eV")
    print(f"{name}: shift without depolarization = {work_shift(p0):.4f} eV")
print(f"exchange, new minus old = {work_shift(p_new-p_old):.4f} eV")
print(f"same, no depolarization = {work_shift(p0_new-p0_old):.4f} eV")
print(f"new: p = {p_new*debye_to_enm:.6f} e nm")
print(f"new: local field = {local_field:.4f} V/nm")
print(f"new: local field = {10*local_field:.2f} MV/cm")
print(f"new: repulsion energy = {1000*repulsion:.2f} meV per ligand")
print(f"thermal energy at 300 K = {1000*thermal:.2f} meV")
print(f"new: patch centre, 51 x 51 = {centre[51]:.5f} D")
print(f"new: patch centre, extrapolated = {centre_limit:.5f} D")
print(f"new: spacing of largest step = {a_peak:.4f} nm")
print(f"core: permittivity {eps_core:.0f}, dipole height {height:.2f} nm")
print(f"core: image strength {image_strength:.4f}, sum {image_sum:.4f}")
print(f"core: change of p = {change(p_core):+.2f} %")
print(f"length {length:.2f} nm: lattice sum = {S_long:.4f}")
print(f"length: change of p = {change(p_long):+.2f} %")
print(f"facet {facet_n} x {facet_n}: mean p change = {change(p_facet):+.2f} %")
print(f"{100*left_fraction:.0f} % old left: mean p change = {mix_change:+.2f} %")
print(f"tilt {tilt:.0f} deg: change of p = {change(p_tilt):+.2f} %")
print(f"lateral rms {rms:.2f} nm per axis: sum = {S_warm:.4f}")
print(f"lateral motion: change of p = {change(p_warm):+.2f} %")
print(f"centre field times length, no core = {abs(local_field)*length:.3f} V")
print("no test failed")
```

It prints:

```
zeta(3/2) = 2.612375
beta(3/2) = 0.864503
S, closed form = 9.033622
S, square of half side 1000, no tail = 9.027968
tail of that sum = 0.005654
S, direct with tail = 9.033622
four nearest neighbours, share of S = 44.3 %
checkerboard sum = -2.645887
lowest eigenvalue, 25 x 25 patch = -2.6341
normal stability limit alpha/a^3 = 0.3779
x at normal stability limit = 3.4142
sufficient in-plane limit alpha/a^3 = 0.0553
uniform in-plane sum = 4.516811
spacing a = 0.60 nm
ligand density = 2.778 per nm^2
1 debye = 0.020819 e nm
e/(4 pi eps0) = 1.439965 V nm
old: p0 = 0.50 D, alpha = 0.006 nm^3
old: alpha/a^3 = 0.02778, x = 0.2509
old: p = 0.3997 D, p/p0 = 0.7994
old: work-function shift = -0.4183 eV
old: shift without depolarization = -0.5232 eV
new: p0 = -1.00 D, alpha = 0.007 nm^3
new: alpha/a^3 = 0.03241, x = 0.2928
new: p = -0.7735 D, p/p0 = 0.7735
new: work-function shift = 0.8095 eV
new: shift without depolarization = 1.0465 eV
exchange, new minus old = 1.2278 eV
same, no depolarization = 1.5697 eV
new: p = -0.016105 e nm
new: local field = 0.9699 V/nm
new: local field = 9.70 MV/cm
new: repulsion energy = 10.10 meV per ligand
thermal energy at 300 K = 25.85 meV
new: patch centre, 51 x 51 = -0.77782 D
new: patch centre, extrapolated = -0.77357 D
new: spacing of largest step = 0.3162 nm
core: permittivity 17, dipole height 0.20 nm
core: image strength 0.8889, sum 3.1321
core: change of p = +7.50 %
length 0.30 nm: lattice sum = 8.2226
length: change of p = +2.08 %
facet 6 x 6: mean p change = +9.91 %
10 % old left: mean p change = -14.76 %
tilt 30 deg: change of p = -13.40 %
lateral rms 0.03 nm per axis: sum = 9.1514
lateral motion: change of p = -0.29 %
centre field times length, no core = 0.291 V
no test failed
```
